\section*{Trap Conductance from Capacitance Dispersion by the Kramers–Kronig Relations}

\section*{The problem}

A capacitor containing traps is driven by a small voltage $V(t)=\mathrm{Re}\,(V_0e^{i\omega t})$. Its admittance per area is $Y=G+i\omega C$. Define the complex capacitance $C^*$ and the loss $L$ by
\begin{equation}
Y=i\omega C^*,\qquad C^*=C-iL .
\end{equation}
Since $i\omega(C-iL)=\omega L+i\omega C$, the loss is $L=G/\omega$. Throughout, $x=\ln\omega$ (natural logarithm, $\omega$ in a fixed unit), and a prime on $C$ means $d/dx$.

The response is linear, causal and stable. The charge per area is
\begin{equation}
Q(t)=C_\infty V(t)+\int_0^\infty r(s)\,V(t-s)\,ds ,
\end{equation}
with $r$ real and integrable, and $C$ is a smooth function of $x$. A dc leakage $G_0$ is excluded: it would add $G_0/\omega$ to $L$ and nothing to $C$, so it must be subtracted from measured data first.

\section*{(a) Express the loss at one frequency through the capacitance at all frequencies.}

\textbf{Solution.} Inserting $V\propto e^{i\omega t}$ gives
\begin{equation}
\Delta(\omega)\equiv C^*(\omega)-C_\infty=\int_0^\infty r(s)e^{-i\omega s}ds .
\end{equation}
For $\omega=a-ib$ with $b>0$ the exponential has modulus $e^{-bs}$. Hence $\Delta$ is analytic in the lower half-plane, and it vanishes at large $|\omega|$ there because $r$ is integrable. This is where causality enters: a response to future voltages would bring in $s<0$, where $e^{-bs}$ grows.

Integrate $\Delta(\omega')/(\omega'-\omega)$ along the real axis, passing below the pole on a small semicircle, and close with a large arc in the lower half-plane. No singularity is enclosed, so the total is zero, and the large arc contributes nothing. On the small semicircle $\omega'=\omega+\rho e^{i\theta}$, with $\theta$ running from $-\pi$ to $0$, which contributes $i\pi\Delta(\omega)$. Therefore
\begin{equation}
\Delta(\omega)=\frac{i}{\pi}\,P\!\!\int_{-\infty}^{\infty}\frac{\Delta(\omega')}{\omega'-\omega}\,d\omega' .
\end{equation}
The imaginary part of the left side is $-L$; that of the right side is $\pi^{-1}$ times the integral of $C-C_\infty$. As $r$ is real, $C$ is even in $\omega$. Folding the negative axis onto the positive one uses
\begin{equation}
\frac1{\omega'-\omega}-\frac1{\omega'+\omega}=\frac{2\omega}{\omega'^2-\omega^2},
\end{equation}
so that
\begin{equation}
L(\omega)=-\frac{2\omega}{\pi}\,P\!\!\int_0^\infty\frac{C(\omega')}{\omega'^2-\omega^2}\,d\omega' .
\label{kk}
\end{equation}
The constant $C_\infty$ has been dropped because $P\!\int_0^\infty d\omega'/(\omega'^2-\omega^2)=0$. Indeed, the antiderivative $(2\omega)^{-1}\ln|(\omega'-\omega)/(\omega'+\omega)|$ vanishes at both ends, and its values at $\omega\pm\rho$ cancel as $\rho\to0$.

\section*{(b) Rewrite the result so that the slope of $C$ on a logarithmic frequency axis appears.}

\textbf{Solution.} Put $\omega'=\omega e^u$. Then $d\omega'=\omega e^u du$ and $\omega'^2-\omega^2=2\omega^2e^u\sinh u$, so
\begin{equation}
L(x)=-\frac1\pi\,P\!\!\int_{-\infty}^\infty\frac{C(x+u)}{\sinh u}\,du .
\end{equation}
For $u>0$,
\begin{equation}
\frac{d}{du}\ln\tanh\frac u2=\frac{1}{2\sinh(u/2)\cosh(u/2)}=\frac1{\sinh u},
\end{equation}
and the even function $\ln\tanh|u/2|$ has the odd derivative $1/\sinh u$ for $u<0$ too. Integrate by parts outside $|u|<\delta$. At infinity the boundary terms vanish, since $\ln\tanh|u/2|\to-2e^{-|u|}$ and $C$ is bounded. At the cut they sum to
\begin{equation}
-\left[C(x+\delta)-C(x-\delta)\right]\ln\tanh(\delta/2),
\end{equation}
which behaves as $\delta\ln\delta\to0$. With $-\ln\tanh=\ln\coth$,
\begin{equation}
L(x)=-\frac1\pi\int_{-\infty}^{\infty}C'(x+u)\,\ln\coth\left|\frac u2\right|du .
\label{exact}
\end{equation}
No approximation has been made. Up to a constant negative factor, the loss is a weighted average of the capacitance slope, and the weight peaks at the measuring frequency.

\section*{(c) Show that $G/\omega\approx-(\pi/2)\,dC/d\ln\omega$ when the slope varies slowly, and bound the error.}

\textbf{Solution.} For $u>0$ expand the weight:
\begin{equation}
\ln\coth\frac u2=\ln\frac{1+e^{-u}}{1-e^{-u}}=2\sum_{k=0}^\infty\frac{e^{-(2k+1)u}}{2k+1}.
\label{series}
\end{equation}
Integrating term by term and doubling for $u<0$ gives the area and the second moment:
\begin{align}
\int_{-\infty}^\infty\ln\coth\left|\tfrac u2\right|du&=4\sum_k\frac1{(2k+1)^2}=4\cdot\frac{\pi^2}8=\frac{\pi^2}2,\\
\int_{-\infty}^\infty u^2\ln\coth\left|\tfrac u2\right|du&=8\sum_k\frac1{(2k+1)^4}=8\cdot\frac{\pi^4}{96}=\frac{\pi^4}{12}.
\end{align}
The root-mean-square width of the weight is $\sqrt{\pi^2/6}\approx1.28$ e-folds of frequency. If $C'$ hardly changes over that width, it comes out of the integral:
\begin{equation}
\boxed{\;\frac G\omega=L\approx-\frac1\pi\cdot\frac{\pi^2}{2}\,C'=-\frac\pi2\,\frac{dC}{d\ln\omega}\;}
\label{main}
\end{equation}
With $\log_{10}\omega$ the prefactor is $\pi/(2\ln10)=0.682$ instead of $1.571$.

The weight is even, so odd terms in the Taylor series of $C'$ drop out, and the next term follows from the second moment:
\begin{equation}
L\approx-\frac\pi2\left[C'+\frac{\pi^2}{12}C'''\right].
\label{next}
\end{equation}
For a bound, Taylor's theorem gives $|C'(x+u)+C'(x-u)-2C'(x)|\le u^2\max|C'''|$. Integrating over $u>0$, which takes half the second moment,
\begin{equation}
\left|L+\frac\pi2C'\right|\le\frac1\pi\cdot\frac{\pi^4}{24}\max|C'''|=\frac{\pi^3}{24}\max|C'''| .
\end{equation}

\section*{(d) What does ``broad'' mean for the traps, and where does the estimate fail?}

\textbf{Solution.} Let traps with $\ln\tau$ between $y$ and $y+dy$ contribute a capacitance $g(y)\,dy$, each relaxing exponentially:
\begin{equation}
C^*=C_\infty+\int\frac{g(y)}{1+i\omega e^y}\,dy .
\end{equation}
With $v=x+y=\ln\omega\tau$, the loss kernel is $e^v/(1+e^{2v})=\tfrac12\,\mathrm{sech}\,v$. The slope kernel is
\begin{equation}
-\frac{d}{dx}\frac1{1+e^{2v}}=\frac{2e^{2v}}{(1+e^{2v})^2}=\tfrac12\,\mathrm{sech}^2v .
\end{equation}
Their areas are $\pi/2$ and $1$. If $g$ is smooth on the scale of these kernels, $-C'\approx g$ and $L\approx(\pi/2)g$, both taken at $\tau=1/\omega$. This is the physical content of (\ref{main}): both quantities count the traps whose time constant matches the frequency.

\emph{One time constant.} The ratio of estimate to true loss is
\begin{equation}
\frac{-(\pi/2)C'}{L}=\frac\pi2\,\mathrm{sech}\,v=\frac{\pi\omega\tau}{1+\omega^2\tau^2}.
\end{equation}
It is $\pi/2$ at the loss peak, $57\%$ too large, and $0.311$ at $\omega\tau=0.1$.

\emph{A Gaussian distribution} of standard deviation $\sigma$ in $\ln\tau$. At its peak $g''/g=-1/\sigma^2$, and $C'''/C'\approx g''/g$ for large $\sigma$. Equation (\ref{next}) then gives
\begin{equation}
\frac{-(\pi/2)C'}{L}\approx1-\frac{\pi^2}{12}\frac{C'''}{C'}\approx1+\frac{\pi^2}{12\sigma^2}.
\end{equation}
Direct summation gives $1.130$, $1.044$ and $1.021$ for $\sigma=2$, $4$ and $6$; the formula gives $1.206$, $1.051$ and $1.023$. An error below $5\%$ of the peak loss thus calls for $\sigma$ near 4 e-folds, about 1.7 decades.

\emph{A power law}, $g\propto\tau^{-n}$ with $|n|<1$. A shift of $x$ shows that $C'\propto\omega^n$, so $C'(x+u)=C'(x)e^{nu}$. Inserting this and (\ref{series}) into (\ref{exact}),
\begin{align}
\frac{L}{-C'}&=\frac1\pi\sum_k\frac2{2k+1}\left[\frac1{2k+1-n}+\frac1{2k+1+n}\right]\nonumber\\
&=\frac4\pi\sum_k\frac1{(2k+1)^2-n^2}=\frac{\tan(\pi n/2)}n ,
\label{power}
\end{align}
by the partial-fraction series of the tangent. For small $n$ the estimate is low by the fraction $(\pi n/2)^2/3$. For a power law the criterion is therefore $|n|\ll1$. For a general smooth $g$, equation (\ref{next}) requires $C'''/C'\approx g''/g=(\ln g)''+[(\ln g)']^2$ to be small. At this order it is sufficient that both the slope and the curvature of $\ln g$ against $\ln\tau$ are small. It is not necessary, since the two terms can cancel, as they do at the inflection points of a Gaussian.

\emph{The wings.} If $\omega\tau\ll1$ for all traps, then $L\approx\omega\int g\tau\,dy$ but $-C'\approx2\omega^2\int g\tau^2dy$. The ratio of estimate to loss falls to zero with $\omega$, however wide the distribution. The same happens, with $\tau\to1/\tau$ and $\omega\to1/\omega$, when $\omega\tau\gg1$ for all traps.

\section*{(e) Apply the relation to tunnelling traps in an oxide, first added in parallel.}

Take a 6 nm Al$_2$O$_3$ film on n-InGaAs in accumulation at 300 K. The rough parameters are: relative permittivity 8, tunnelling mass $m=0.23\,m_e$, barrier $E_b=2.2$ eV, and $\tau_0=10^{-10}$ s. The trap density per volume and energy is $N(z)=N_0e^{-z/\lambda}$ at depth $z$, with $N_0=6\times10^{19}$ cm$^{-3}$eV$^{-1}$ and $\lambda=1$ nm, and is flat in energy over several $kT$.

\textbf{Solution.} The capture time is $\tau=\tau_0e^{2\kappa z}$ with $\kappa=\sqrt{2mE_b}/\hbar$, which gives $2\kappa=7.29$ nm$^{-1}$. One e-fold of $\tau$ spans $0.137$ nm of depth.

Consider traps of one energy with equilibrium occupancy $f$. Balance of capture $(1-f)/\tau$ and emission $ef$ requires $e=(1-f)/(f\tau)$, so the total relaxation rate is $1/\tau+e=1/(f\tau)$. Raising the level by $\delta E$ changes $e$ by $e\,\delta E/kT$ at fixed capture rate. Hence
\begin{equation}
\left(i\omega+\frac1{f\tau}\right)\delta f=-fe\,\frac{\delta E}{kT}
\;\Rightarrow\;
\delta f=-\frac{f(1-f)}{1+i\omega\tau f}\,\frac{\delta E}{kT}.
\end{equation}
If the capture rate changes as well, the result is the same with $\delta E$ measured from the Fermi level, because only the ratio of emission to capture rate drives $\delta f$. Since $f(1-f)\,dE/kT=-df$, integration over energy gives a capacitance per unit depth $q^2N F(\omega\tau)$, where
\begin{equation}
F(s)=\int_0^1\frac{df}{1+isf}=\frac{\ln(1+is)}{is}.
\end{equation}
The effective time constant is $f\tau$, and $\int_0^1\ln f\,df=-1$. For a slowly varying $N$, the condition $\ln(\omega f\tau)=0$ is met on average at
\begin{equation}
z_\omega=\frac{1-\ln(\omega\tau_0)}{2\kappa},\qquad -C'\approx\frac{q^2N(z_\omega)}{2\kappa}.
\label{depth}
\end{equation}
At 100 kHz, $\ln(\omega\tau_0)=-9.68$ and $z_\omega=10.68/7.29=1.465$ nm, where $N=1.39\times10^{19}$ cm$^{-3}$eV$^{-1}$.

Away from the ends of the distribution, $N\propto e^{-z/\lambda}$ means $g\propto\tau^{-n}$ with $n=1/(2\kappa\lambda)=0.137$. Equation (\ref{power}) predicts an estimate of $0.9845$ times the loss. Summing the trap response over depth at 100 kHz gives $L=0.04945$ and $-(\pi/2)C'=0.04868$ $\mu$F/cm$^2$, a ratio of $0.985$. Equation (\ref{depth}) turns this slope into $N=1.41\times10^{19}$ cm$^{-3}$eV$^{-1}$, $2\%$ above the true value.

\section*{(f) What does the gate terminal show, and what can be read from it?}

\textbf{Solution.} Let $C^*(z)$ be the capacitance seen at depth $z$ looking towards the semiconductor. A slice $dz$ of oxide in series changes it by $-C^{*2}dz/\varepsilon$, and its traps add $q^2NF\,dz$ in parallel:
\begin{equation}
\frac{dC^*}{dz}=-\frac{C^{*2}}{\varepsilon}+q^2N(z)F(\omega\tau(z)),\qquad C^*(0)=C_s ,
\end{equation}
with $C_s=2.5$ $\mu$F/cm$^2$ for the semiconductor. The network consists of capacitors and relaxing branches, so its response is causal and (\ref{exact}) applies at the gate. In $\mu$F/cm$^2$:
\begin{center}
\begin{tabular}{lcccc}
$f$ & $C$ & $G/\omega$ & $-(\pi/2)C'$ & ratio\\
1 kHz & 0.9163 & 0.00627 & 0.00624 & 0.996\\
10 kHz & 0.9063 & 0.00741 & 0.00738 & 0.996\\
100 kHz & 0.8945 & 0.00876 & 0.00872 & 0.996\\
1 MHz & 0.8806 & 0.01036 & 0.01030 & 0.995
\end{tabular}
\end{center}
The integral (\ref{exact}), evaluated from the computed $C$, reproduces $G/\omega$ to all printed digits. The local estimate is closer than in (e) because the gate loss varies more slowly. It grows by a factor $1.65$ over three decades, a mean exponent $n=0.073$, for which $(\pi n/2)^2/3=0.4\%$.

Capacitances at 10 kHz and 1 MHz alone give $(\pi/2)(0.9063-0.8806)/(2\ln10)=0.0088$ $\mu$F/cm$^2$ for the loss at 100 kHz, so closely spaced frequencies are not needed here.

The trap density is another matter. Inserting the gate slope into (\ref{depth}) at 100 kHz gives $2.5\times10^{18}$ cm$^{-3}$eV$^{-1}$, too small by a factor $5.5$; over the four frequencies the factor runs from $4.1$ to $6.4$. The cause is voltage division. A small change $\delta C^*$ made at depth $z$ obeys $d(\delta C^*)/dz=-2C^*\delta C^*/\varepsilon$, while the potential obeys $d\phi/dz=C^*\phi/\varepsilon$. It therefore reaches the gate multiplied by $[\phi(z)/\phi_{\rm gate}]^2$. Without other traps this factor is $0.24$ at $z=1.465$ nm, a reduction by $4.2$; the load of the other traps supplies most of the rest. Agreement between $G/\omega$ and the slope over decades of frequency thus points to a broad causal response, but does not confirm the trap density deduced from it.

\emph{Comparison with real devices.} The parameters are rough values for such stacks, and the decay length is a choice. The computed fall of $C$ is 1 to 2\% per decade; measured stacks can differ. The following effects are left out above, each sized for this example.
\begin{itemize}
\item A series resistance of $5\ \Omega$ with a $100\ \mu$m dot raises $G/\omega$ at 1 MHz by $18\%$ and the estimate by $0.9\%$. A mismatch growing with frequency can therefore signal resistance. Near $\omega RC=1$ ($R$ times area) the ratio is $1.54$, close to the $\pi/2$ of a single time constant.
\item A leakage of $10^{-7}$ S/cm$^2$ adds $0.3\%$ to $G/\omega$ at 1 kHz.
\item An oxide field of 2 MV/cm, against a rough breakdown field of 8 MV/cm, tilts the barrier. The depth probed at 100 kHz moves to $1.52$ nm, and $\kappa$ there is $7\%$ lower, as is the density deduced from a given slope.
\item Traps beyond mid-film may exchange charge with the gate. If they do so with the same $\tau_0$ and $\kappa$, with depth measured from the gate, $G/\omega$ rises by about $5\%$ at 1 kHz and $1\%$ at 100 kHz, because traps roughly 2 nm and 1.5 nm from the gate, respectively, have time constants that match these frequencies. Merely omitting them changes $G/\omega$ at 1 kHz by $-0.2\%$.
\item The semiconductor surface is degenerate: a semiclassical estimate puts the Fermi level a few tenths of an eV above the band edge for this $C_s$ and field. Part (e) takes the capture time to be independent of trap energy. For elastic tunnelling, with capture proportional to $f$ and emission to $1-f$, $F$ becomes $1/(1+i\omega\tau)$ and the 1 drops out of $z_\omega$ in (\ref{depth}). The depth at 100 kHz is then $1.33$ nm, $G/\omega$ is $7\%$ larger, and the ratio stays at $0.995$. If the barrier seen from the Fermi level is $1.8$ eV instead of $2.2$ eV, the depth from (\ref{depth}) is $1.62$ nm.
\item Capture may be thermally activated. A barrier of $0.1$ eV lengthens $\tau_0$ by $e^{0.1/0.02585}\approx48$ and makes the probed depth $0.53$ nm smaller. This is the largest uncertainty in depth among those sized here; the exact relation (\ref{exact}) needs no model of $\tau$ and is untouched. The estimate (\ref{main}) holds only while $\omega\tau_0\ll1$: its ratio to the loss stays within $1\%$ of unity up to 1 MHz for this barrier, but at 1 MHz it is $1.10$ for a barrier of $0.2$ eV and $0.48$ for $0.3$ eV.
\end{itemize}
The numerical output lists the values used.

\section*{Numbers as computed}
\begin{verbatim}
KK integral, two traps: 0.628289; direct 0.628289
kernel area 4.934802, second moment 8.117424
prefactor: ln 1.5708, log10 0.6822
Gaussian: sigma (e-folds), estimate/true loss at peak, 2-term law
   0  1.5707  none
   1  1.2835  1.8225
   2  1.1303  1.2056
   3  1.0712  1.0914
   4  1.0440  1.0514
   6  1.0212  1.0228
  12  1.0056  1.0057
single trap, w tau = 0.1: estimate/true 0.3111
sigma, largest error, rigorous bound (total strength = 1)
  0  0.2854  1.2791
  1  0.1051  0.2343
  3  0.0133  0.0168
oxide 6.0 nm, permittivity 8.0, mass 0.23 m_e
barrier 2.2 eV, tau0 1.0e-10 s, T 300 K
N0 6.0e+19 /cm3/eV, decay length 1.0 nm
C_semiconductor 2.5 uF/cm2, C_oxide 1.1806 uF/cm2
2 kappa 7.2886 /nm, exponent n 0.1372
power-law estimate/true 0.9845
parallel traps: f (Hz), C, G/w, estimate (uF/cm2), ratio
  1e+03 0.84122 0.02629 0.02588 0.9845
  1e+04 0.79660 0.03606 0.03550 0.9845
  1e+05 0.73541 0.04945 0.04868 0.9846
  1e+06 0.65149 0.06777 0.06677 0.9852
gate terminal: f (Hz), C, G/w, KK, estimate (uF/cm2), ratio
  1e+03 0.91625 0.006265 0.006265 0.006241 0.9961
  1e+04 0.90629 0.007414 0.007414 0.007384 0.9959
  1e+05 0.89451 0.008759 0.008759 0.008720 0.9956
  1e+06 0.88060 0.010355 0.010355 0.010303 0.9950
f (Hz), depth (nm), N true, from parallel, from gate (/cm3/eV)
  1e+03 2.096 7.373e+18 7.495e+18 1.807e+18
  1e+04 1.781 1.011e+19 1.028e+19 2.139e+18
  1e+05 1.465 1.387e+19 1.410e+19 2.525e+18
  1e+06 1.149 1.902e+19 1.934e+19 2.984e+18
100 kHz, C at 10 kHz and 1 MHz only: 0.008761 uF/cm2
series R 5.0 ohm, dot 100 um: 3.927e-04 ohm cm2
  1 MHz G/w 0.012268, estimate 0.010392 uF/cm2
  estimate/true near w R C = 1: 1.5406
leakage 1e-07 S/cm2: G/w at 1 kHz +1.59e-05 uF/cm2
field 2.00 MV/cm; rough breakdown 8 MV/cm
tilt, 100 kHz: depth 1.518 nm, kappa -7.16 %
no traps past mid-film: G/w at 1 kHz -0.157 %
mid-film trap frequency 0.508 Hz
kT 25.85 meV: change of ln tau at 100 kHz 0.0627
capture barrier 0.1 eV: depth shift 0.531 nm
\end{verbatim}
